# Wrinkle wavelength of a stiff film on a soft substrate: a program that tests the result

```python
"""Wrinkling of a stiff film on a deep compliant substrate.
Result under test: wavelength = 2 pi h (Ef/(3 Es))**(1/3),
critical strain = (1/4) (3 Es/Ef)**(2/3).
h: film thickness; Ef, Es: plane-strain moduli E/(1-nu**2) of film
and substrate; q: wrinkle wavenumber; nu: Poisson ratio.
Independent road: plane-strain elasticity integrated through the depth,
with the film as a prestressed continuum rather than a plate.
In the numerical work lengths are in units of h and stresses in units of Ef.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq, minimize, minimize_scalar


def depth_matrix(q, modulus, nu, compression):
    """d/dz of (ux, uz, sigma_xz, sigma_zz) for a sinusoid along x."""
    mu = modulus * (1 - nu) / 2
    a = nu / (1 - nu)
    return np.array([
        [0, q, 1 / mu, 0],
        [-a * q, 0, 0, (1 - 2 * nu) / (2 * mu * (1 - nu))],
        [q**2 * (modulus - compression), 0, 0, a * q],
        [0, -compression * q**2, -q, 0]])


def substrate_stiffness(nu, q_depth=12.0):
    """Surface traction per displacement, in units Es*q; clamped base."""
    f = expm(depth_matrix(1.0, 1.0, nu, 0.0) * q_depth)
    return f[2:, 2:] @ np.linalg.inv(f[:2, 2:])


def buckling_stress(q, ratio, nu_sub, nu_film, depth=None):
    """Lowest compressive film stress that permits a wrinkle of wavenumber q."""
    q_depth = 12.0 if depth is None else q * depth
    k = q / ratio * substrate_stiffness(nu_sub, q_depth)

    def top_traction_determinant(stress):
        f = expm(depth_matrix(q, 1.0, nu_film, stress))
        return np.linalg.det(f[2:, :2] + f[2:, 2:] @ k)

    return brentq(top_traction_determinant, 0.0, 6 * ratio**(-2 / 3),
                  xtol=1e-16, rtol=1e-13)


def continuum_wrinkle(ratio, nu_sub, nu_film, depth=None):
    """Wavelength/h and critical stress/Ef by numerical minimisation."""
    scale = ratio**(-1 / 3)
    best = minimize_scalar(
        lambda s: buckling_stress(s * scale, ratio, nu_sub, nu_film, depth)
        / scale**2, bounds=(1.0, 2.4), method="bounded",
        options={"xatol": 1e-7})
    return 2 * np.pi / (best.x * scale), best.fun * scale**2


def wavelength_formula(h, film, substrate):
    return 2 * np.pi * h * (film / (3 * substrate))**(1 / 3)


# Inputs in SI units
h = 100e-9
Ef = 140e9
Es = 2e6
nu_film = 0.27
nu_sub = 0.5
applied = 0.01
ratio = Ef / Es

wavelength = wavelength_formula(h, Ef, Es)
q = 2 * np.pi / wavelength
critical_strain = 0.25 * (3 * Es / Ef)**(2 / 3)
critical_stress = Ef * critical_strain
bending_stiffness = Ef * h**3 / 12
foundation = Es * q / 2

# Substrate stiffness: shear-free surface and laterally locked surface
for nu in (0.0, 0.3, 0.5):
    stiffness = substrate_stiffness(nu)
    shear_free = 1 / np.linalg.inv(stiffness)[1, 1]
    assert abs(shear_free - 0.5) < 1e-5
    assert abs(stiffness[1, 1] - 2 * (1 - nu)**2 / (3 - 4 * nu)) < 1e-5

# Plate dispersion relation against the continuum film; error is O((q h)^2)
for factor in (0.7, 1.0, 1.6):
    qh = factor * q * h
    plate = qh**2 / 12 + 1 / (2 * ratio * qh)
    full = buckling_stress(qh, ratio, nu_sub, nu_film)
    assert abs(full / plate - 1) < 5e-3

# Optimum of the continuum problem, at two modulus ratios
full_length, full_stress = continuum_wrinkle(ratio, nu_sub, nu_film)
assert abs(full_length * h / wavelength - 1) < 3e-3
assert abs(full_stress / critical_strain - 1) < 3e-3
soft_length, soft_stress = continuum_wrinkle(1000.0, nu_sub, nu_film)
assert abs(soft_length / wavelength_formula(1, 1000.0, 1.0) - 1) < 0.02
assert abs(soft_stress / (0.25 * (3 / 1000.0)**(2 / 3)) - 1) < 0.02

# Compressible bonded substrate: stiffer because lateral motion is locked
compressible_length, _ = continuum_wrinkle(ratio, 0.3, nu_film)
locked_factor = (4 * 0.7**2 / (3 - 4 * 0.3))**(-1 / 3)
assert abs(compressible_length * h / (wavelength * locked_factor) - 1) < 0.01

# A shallow substrate on a rigid base
shallow_depth = 10e-6
shallow_length, _ = continuum_wrinkle(ratio, nu_sub, nu_film,
                                      shallow_depth / h)
assert shallow_length < full_length

# Wrinkled state: minimise energy over wavenumber and three harmonics
theta = 2 * np.pi * np.arange(64) / 64
orders = np.arange(1, 4)
q_unit = ratio**(-1 / 3)


def mean_square_slope(wave, amplitudes):
    slope = -(wave * orders * amplitudes) @ np.sin(np.outer(orders, theta))
    return np.mean(slope**2)


def wrinkle_energy(x):
    wave, amplitudes = x[0] * q_unit, x[1:]
    curvature = -((wave * orders)**2 * amplitudes) @ np.cos(
        np.outer(orders, theta))
    membrane = 0.5 * (applied - mean_square_slope(wave, amplitudes) / 2)**2
    bending = np.mean(curvature**2) / 24
    substrate = np.sum(wave * orders * amplitudes**2) / (8 * ratio)
    return (membrane + bending + substrate) / q_unit**4


state = minimize(wrinkle_energy, [1.2, 4.0, 0.2, 0.1], method="L-BFGS-B",
                 bounds=[(0.9, 2.2), (1, 12), (-3, 3), (-3, 3)],
                 options={"ftol": 1e-15, "gtol": 1e-7, "maxiter": 2000})
amplitude = h * np.sqrt(applied / critical_strain - 1)
relaxed_strain = applied - mean_square_slope(state.x[0] * q_unit,
                                             state.x[1:]) / 2
assert abs(state.x[0] * q_unit / (q * h) - 1) < 2e-3
assert abs(state.x[1] * h / amplitude - 1) < 2e-3
assert np.max(np.abs(state.x[2:])) < 0.01
assert abs(relaxed_strain / critical_strain - 1) < 5e-3

# Cubic anisotropy of silicon, rough elastic constants in Pa
c11, c12, c44 = 170e9, 64e9, 80e9
d = np.eye(3)
cubic = (c12 * np.einsum("ij,kl->ijkl", d, d)
         + c44 * (np.einsum("ik,jl->ijkl", d, d)
                  + np.einsum("il,jk->ijkl", d, d)))
for i in range(3):
    cubic[i, i, i, i] += c11 - c12 - 2 * c44
c = np.sqrt(0.5)
turn = np.array([[c, c, 0], [-c, c, 0], [0, 0, 1]])
turned = np.einsum("ai,bj,ck,dl,ijkl->abcd", turn, turn, turn, turn, cubic)


def plate_modulus(tensor):
    return tensor[0, 0, 0, 0] - tensor[0, 0, 2, 2]**2 / tensor[2, 2, 2, 2]


modulus_100 = plate_modulus(cubic)
modulus_110 = plate_modulus(turned)
anisotropy_change = (modulus_110 / modulus_100)**(1 / 3) - 1
biaxial_modulus = c11 + c12 - 2 * c12**2 / c11

# Other neglected effects; expansion mismatch is a rough value per kelvin.
# The cooling estimate gives the film the whole mismatch, which needs a
# substrate much thicker and wider than Ef*h/Es; smaller ones need more cooling.
# The warm wavelength changes Es only. Heating a bonded sample also stretches
# the film, which can suppress wrinkles or crack it.
expansion_mismatch = 3e-4
cooling = critical_stress / (biaxial_modulus * expansion_mismatch)
stiffer_length = wavelength_formula(h, Ef, 1.2 * Es)
warm_length = wavelength_formula(h, Ef, Es * 350 / 300)
bending_strain = h / 2 * q**2 * amplitude
# Compression on the inner face; it exceeds the tension on the outer face,
# where a brittle film would crack, so the test below is on the safe side
peak_strain = bending_strain + critical_strain
fracture_strain = 0.01
assert peak_strain < fracture_strain

print(f"Film thickness: {h*1e9:.0f} nm")
print(f"Film plane-strain modulus: {Ef/1e9:.0f} GPa")
print(f"Substrate plane-strain modulus: {Es/1e6:.1f} MPa")
print(f"Film Poisson ratio: {nu_film:.2f}")
print(f"Substrate Poisson ratio: {nu_sub:.2f}")
print(f"Film Young modulus: {Ef*(1-nu_film**2)/1e9:.1f} GPa")
print(f"Substrate Young modulus: {Es*(1-nu_sub**2)/1e6:.2f} MPa")
print(f"Modulus ratio Ef/Es: {ratio:.0f}")
print(f"Ratio Ef/(3 Es): {ratio/3:.1f}")
print(f"Cube root of Ef/(3 Es): {(ratio/3)**(1/3):.3f}")
print(f"Bending stiffness D: {bending_stiffness:.4e} N m")
print(f"Wavenumber q: {q*1e-6:.4f} rad/um")
print(f"Product q h: {q*h:.5f}")
print(f"Foundation stiffness K: {foundation:.4e} Pa/m")
print(f"WAVELENGTH, formula: {wavelength*1e6:.2f} um")
print(f"Wavelength, continuum film: {full_length*h*1e6:.2f} um")
print(f"Critical strain, formula: {critical_strain*100:.4f} %")
print(f"Critical strain, continuum film: {full_stress*100:.4f} %")
print(f"Critical film stress: {critical_stress/1e6:.1f} MPa")
print(f"Applied compression: {applied*100:.1f} %")
print(f"Wrinkle amplitude, formula: {amplitude*1e9:.0f} nm")
print(f"Wrinkle amplitude, energy minimum: {state.x[1]*h*1e9:.0f} nm")
print(f"Membrane strain at energy minimum: {relaxed_strain*100:.4f} %")
print(f"Largest wrinkle slope: {q*amplitude:.3f}")
print(f"Peak bending strain: {bending_strain*100:.2f} %")
print(f"Peak compressive film strain: {peak_strain*100:.2f} %")
print(f"Rough silicon fracture strain: {fracture_strain*100:.0f} %")
print(f"Wavelength, substrate nu=0.3: {compressible_length*h*1e6:.2f} um")
print(f"Shallow substrate depth: {shallow_depth*1e6:.0f} um")
print(f"Wavelength, shallow substrate: {shallow_length*h*1e6:.2f} um")
print(f"Rough silicon c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, "
      f"{c44/1e9:.0f} GPa")
print(f"Rough plate modulus along [100]: {modulus_100/1e9:.0f} GPa")
print(f"Rough plate modulus along [110]: {modulus_110/1e9:.0f} GPa")
print(f"Wavelength change [100] to [110]: {anisotropy_change*100:.1f} %")
print(f"Wavelength, substrate 20 % stiffer: {stiffer_length*1e6:.2f} um")
print(f"Wavelength after 1 % shortening: {wavelength*(1-applied)*1e6:.2f} um")
print(f"Wavelength, Es at 350 K instead of 300 K, no thermal strain: {warm_length*1e6:.2f} um")
print(f"Rough expansion mismatch: {expansion_mismatch:.0e} 1/K")
print(f"Rough biaxial film modulus: {biaxial_modulus/1e9:.0f} GPa")
print(f"Critical cooling, very thick and wide substrate: {cooling:.1f} K")
print("every check passed")
```

It prints:

```
Film thickness: 100 nm
Film plane-strain modulus: 140 GPa
Substrate plane-strain modulus: 2.0 MPa
Film Poisson ratio: 0.27
Substrate Poisson ratio: 0.50
Film Young modulus: 129.8 GPa
Substrate Young modulus: 1.50 MPa
Modulus ratio Ef/Es: 70000
Ratio Ef/(3 Es): 23333.3
Cube root of Ef/(3 Es): 28.575
Bending stiffness D: 1.1667e-11 N m
Wavenumber q: 0.3500 rad/um
Product q h: 0.03500
Foundation stiffness K: 3.4995e+11 Pa/m
WAVELENGTH, formula: 17.95 um
Wavelength, continuum film: 17.95 um
Critical strain, formula: 0.0306 %
Critical strain, continuum film: 0.0306 %
Critical film stress: 42.9 MPa
Applied compression: 1.0 %
Wrinkle amplitude, formula: 563 nm
Wrinkle amplitude, energy minimum: 563 nm
Membrane strain at energy minimum: 0.0306 %
Largest wrinkle slope: 0.197
Peak bending strain: 0.34 %
Peak compressive film strain: 0.38 %
Rough silicon fracture strain: 1 %
Wavelength, substrate nu=0.3: 17.45 um
Shallow substrate depth: 10 um
Wavelength, shallow substrate: 16.58 um
Rough silicon c11, c12, c44: 170, 64, 80 GPa
Rough plate modulus along [100]: 146 GPa
Rough plate modulus along [110]: 173 GPa
Wavelength change [100] to [110]: 5.8 %
Wavelength, substrate 20 % stiffer: 16.90 um
Wavelength after 1 % shortening: 17.77 um
Wavelength, Es at 350 K instead of 300 K, no thermal strain: 17.06 um
Rough expansion mismatch: 3e-04 1/K
Rough biaxial film modulus: 186 GPa
Critical cooling, very thick and wide substrate: 0.8 K
every check passed
```
